# Why a Growth Exponent Alone Does Not Identify a Universality Class: verification in Python

```python
"""Result under test: a growth exponent beta does not identify a growth class.

Width W ~ t**beta, correlation length ~ t**(1/z), saturated width ~ L**alpha.
Linear growth: dh_k/dt = -k**z h_k + noise of spectrum 2 D k**(2m), d dimensions:
    alpha = (z - 2m - d)/2,  beta = alpha/z.
Crossover in d = 2 with relaxation rate nu k^2 + K k^4, s = nu sqrt(t/(2K)):
    W^2 = D/(2 sqrt(pi) nu) E(s),  E(s) = integral of erfcx from 0 to s,
    beta_eff = s erfcx(s) / (4 E(s)),
which imitates beta = 1/5 of the conserved nonlinear equation for a decade.
With z from the half-height wavenumber of the spectrum, beta z = 0.63 lies well below
alpha = 0.92 from the spectrum tail. This rules out a single pure scaling regime, but
not the nonlinear equation in a crossover of its own. The gap depends on
the lateral length chosen: the distance at which the height autocorrelation falls to
half gives beta z = 0.81, and the test is then much weaker.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import erfcx

rng = np.random.default_rng(12345)


def log_slope(x, y):
    return np.polyfit(np.log(x), np.log(y), 1)[0]


def skewness(h):
    u = h.astype(float) - h.mean(dtype=float)
    return np.mean(u**3) / np.mean(u**2)**1.5


# ---------- linear family: exponents from mode integrals and mode sums ----------
def beta_from_modes(d, z, m):
    log_k = np.linspace(np.log(1e-10), np.log(1e10), 20001)
    k = np.exp(log_k)
    times = np.array([1.0, 10.0, 100.0])
    w2 = [trapezoid(k**(d + 2*m - z) * -np.expm1(-2*k**z*t), log_k) for t in times]
    return log_slope(times, w2) / 2


def alpha_from_modes(d, z, m):
    if d == 1:
        sizes = np.array([2000, 6000, 20000])
        w2 = [2*np.sum((2*np.pi*np.arange(1, n//2)/n)**(2*m - z))/n for n in sizes]
    else:
        sizes = np.array([64, 128, 256])
        w2 = []
        for n in sizes:
            q = 2*np.pi*np.fft.fftfreq(n)
            k = np.sqrt(q[:, None]**2 + q[None, :]**2).ravel()[1:]
            w2.append(np.sum(k**(2*m - z))/n**2)
    return log_slope(sizes, w2) / 2


print("Linear classes, exponents measured from mode sums (dimensionless)")
cases = [("k^2, white noise", 1, 2, 0), ("|k|^3, white noise", 1, 3, 0),
         ("k^4, white noise", 1, 4, 0), ("k^4, conserved noise", 1, 4, 1),
         ("k^4, white noise", 2, 4, 0), ("|k|^1.5, noise k^-0.5", 1, 1.5, -0.25)]
linear = {}
for name, d, z, m in cases:
    b, a = beta_from_modes(d, z, m), alpha_from_modes(d, z, m)
    assert abs(b - (z - 2*m - d)/(2*z)) < 1e-3
    assert abs(a - (z - 2*m - d)/2) < 4e-3
    assert abs(a/b - z) < 0.03
    if m == 0:      # linear relaxation k**z with white noise: 2 beta = 1 - d/z
        assert abs(2*b - (1 - d/(a/b))) < 5e-3
    linear[(d, z, m)] = (b, a)
    print(f"  d={d} {name:22s} beta={b:.3f} alpha={a:.3f} z={a/b:.3f}")

# ---------- KPZ class: last-passage growth, d = 1, flat start ----------
n_sites = 2**18
h = np.zeros(n_sites, dtype=np.float32)
record_times, widths2, lengths = [64, 128, 256, 512, 1024], [], []
for step in range(1, record_times[-1] + 1):
    h = np.maximum(h, np.roll(h, 1))
    h += rng.standard_exponential(n_sites, dtype=np.float32)
    if step in record_times:
        u = h.astype(float) - h.mean(dtype=float)
        w2 = np.mean(u**2)
        distance = np.arange(0, 101)
        height_diff2 = np.array([np.mean((u - np.roll(u, r))**2) for r in distance])
        widths2.append(w2)
        lengths.append(np.interp(w2, height_diff2, distance))
kpz_beta = log_slope(record_times, widths2) / 2
kpz_z = 1 / log_slope(record_times, lengths)
kpz_alpha = log_slope(distance[1:9], height_diff2[1:9]) / 2
kpz_skew = skewness(h)
assert abs(kpz_beta - 1/3) < 0.03
assert abs(kpz_alpha - 1/2) < 0.05
assert abs(kpz_z - 3/2) < 0.15
assert abs(kpz_beta - linear[(1, 3, 0)][0]) < 0.03       # same beta
assert linear[(1, 3, 0)][1] - kpz_alpha > 0.4            # different alpha
assert abs(2*kpz_beta - (1 - 1/kpz_z)) > 0.2             # unlike the linear white-noise cases
print(f"KPZ simulation d=1: beta={kpz_beta:.3f} alpha={kpz_alpha:.3f} z={kpz_z:.3f}")
print(f"KPZ simulation: skewness of heights = {kpz_skew:.2f}")


# ---------- two-dimensional linear growth with nu k^2 + K k^4 ----------
def spectrum(k, t, nu, K, D):
    rate = nu*k**2 + K*k**4
    return D * -np.expm1(-2*rate*t) / rate


def width2_direct(t, nu, K, D, k_low=1e-6, k_high=1e6, power=0):
    log_k = np.linspace(np.log(k_low), np.log(k_high), 20001)
    k = np.exp(log_k)
    return trapezoid(k**(2 + power)*spectrum(k, t, nu, K, D), log_k) / (2*np.pi)


def erfcx_integral(s):
    # substitution u = exp(x) - 1 keeps very large s accurate
    return quad(lambda x: erfcx(np.expm1(x))*np.exp(x), 0, np.log1p(s), limit=200)[0]


def width2_closed(t, nu, K, D):
    return D/(2*np.sqrt(np.pi)*nu) * erfcx_integral(nu*np.sqrt(t/(2*K)))


def beta_eff(tau):      # tau = t nu^2 / K
    s = np.sqrt(tau/2)
    return s*erfcx(s) / (4*erfcx_integral(s))


def laplacian(f):
    return (np.roll(f, 1, 0) + np.roll(f, -1, 0) + np.roll(f, 1, 1)
            + np.roll(f, -1, 1) - 4*f)


# real-space Langevin run; the difference of two times removes the constant
# offset that saturated short waves get from the lattice
sim_nu, sim_K, sim_D, dt = 0.2, 1.0, 1.0, 0.012
g = np.zeros((256, 256), dtype=np.float32)
n_early, n_late = 167, 2000
for step in range(1, n_late + 1):
    lap = laplacian(g)
    noise = rng.standard_normal(g.shape, dtype=np.float32)
    g = (g + np.float32(dt*sim_nu)*lap - np.float32(dt*sim_K)*laplacian(lap)
         + np.float32(np.sqrt(2*sim_D*dt))*noise)
    if step == n_early:
        w2_early = g.var(dtype=float)
sim_gain = g.var(dtype=float) - w2_early
closed_gain = (width2_closed(n_late*dt, sim_nu, sim_K, sim_D)
               - width2_closed(n_early*dt, sim_nu, sim_K, sim_D))
linear_skew = skewness(g)
# sampling error near 5 percent, lattice error near 1 percent
assert abs(sim_gain/closed_gain - 1) < 0.12
assert abs(linear_skew) < 0.15 and kpz_skew > 0.15
print(f"Linear simulation d=2: gain of W^2 = {sim_gain:.3f}, formula {closed_gain:.3f}")
print(f"Linear simulation: skewness of heights = {linear_skew:.2f}")

# conserved nonlinear equation, leading order: z = 2 alpha + d, alpha + z = 4
rival = {}
for d in (1, 2):
    a, z = np.linalg.solve([[-2.0, 1.0], [1.0, 1.0]], [d, 4.0])
    rival[d] = (a/z, a, z)
    print(f"Conserved nonlinear d={d}: beta={a/z:.3f} alpha={a:.3f} z={z:.3f}")

# ---------- worked example: a film with chosen nu and K ----------
# Temperature, growth rate and atomic volume are roughly those of Ag(001) near 150 K.
# The estimate nu = growth_rate*spacing is about 36 times the nu chosen here and gives
# beta near 0.07 in the same window; an uphill current, possible on (001) metal films,
# would make nu negative.
lattice_constant, growth_rate = 0.41, 0.05           # nm, nm/s
nu, K = 4e-4, 1e-3                                   # nm^2/s, nm^4/s
temperature, hop_barrier, attempt = 150.0, 0.4, 1e13  # K, eV, 1/s
atom_volume = lattice_constant**3/4
layer, spacing = lattice_constant/2, lattice_constant/np.sqrt(2)
D = atom_volume*growth_rate/2
t_cross = K/nu**2
for tau in (0.01, 0.1, 1.0, 10.0):
    t = tau*t_cross
    direct = width2_direct(t, nu, K, D)
    assert abs(direct/width2_closed(t, nu, K, D) - 1) < 1e-5
    numeric = np.log(width2_direct(1.01*t, nu, K, D)
                     / width2_direct(t/1.01, nu, K, D)) / (4*np.log(1.01))
    assert abs(numeric - beta_eff(tau)) < 1e-4
running = np.array([beta_eff(x) for x in np.logspace(-8, 8, 65)])
assert np.all(np.diff(running) < 0)
assert abs(running[0] - 0.25) < 1e-3 and running[-1] < 0.04
tau_fifth = brentq(lambda x: beta_eff(x) - 0.2, 1e-3, 10)


def half_wavenumber(t, nu, K, D):
    f = lambda x: spectrum(np.exp(x), t, nu, K, D)/(2*D*t) - 0.5
    return np.exp(brentq(f, np.log(1e-4), np.log(1e3)))


def diagnose(times, nu, K, D):
    w = np.sqrt([width2_direct(t, nu, K, D) for t in times])
    fit = np.polyfit(np.log(times), np.log(w), 1)
    misfit = np.max(np.abs(np.log(w) - np.polyval(fit, np.log(times))))
    k_half = np.array([half_wavenumber(t, nu, K, D) for t in times])
    z = -1/log_slope(times, k_half)
    k_tail = np.geomspace(3*k_half[-1], 8*k_half[-1], 30)
    alpha = (-log_slope(k_tail, spectrum(k_tail, times[-1], nu, K, D)) - 2)/2
    return fit[0], z, alpha, misfit, w, k_half, k_tail


times = np.geomspace(0.1*t_cross, t_cross, 21)
b_fit, z_fit, a_fit, misfit, w, k_half, k_tail = diagnose(times, nu, K, D)
b_pure, z_pure, a_pure = diagnose(times, 0.0, K, D)[:3]
assert abs(b_fit - rival[2][0]) < 0.01 and misfit < 0.02
assert abs(a_pure - b_pure*z_pure) < 0.01            # control: pure class passes
assert a_fit - b_fit*z_fit > 0.15                    # crossover fails
print("Example: Ag(001) lattice and rough growth conditions near 150 K, nu and K chosen")
print(f"  lattice constant {lattice_constant} nm, growth rate {growth_rate} nm/s")
print(f"  nu = {nu:.1e} nm^2/s, K = {K:.1e} nm^4/s")
print(f"  atom volume {atom_volume:.4f} nm^3, layer {layer:.3f} nm, D = {D:.2e} nm^4/s")
print(f"  crossover time {t_cross:.0f} s, length {np.sqrt(K/nu):.2f} nm")
print(f"  fit window {times[0]:.0f} to {times[-1]:.0f} s, film "
      f"{times[0]*growth_rate:.0f} to {times[-1]*growth_rate:.0f} nm")
print(f"  W from {w[0]:.3f} to {w[-1]:.3f} nm")
print(f"  beta_eff at window start {beta_eff(0.1):.3f}, end {beta_eff(1.0):.3f}")
print(f"  beta_eff = 0.2 at t/t_cross = {tau_fifth:.3f}")
print(f"  fitted beta = {b_fit:.3f}, largest misfit of W = {100*misfit:.2f} percent")
print(f"  half-height wavenumber {k_half[0]:.3f} to {k_half[-1]:.3f} 1/nm")
print(f"  fitted z = {z_fit:.2f}, beta*z = {b_fit*z_fit:.2f}")
print(f"  tail wavelengths {2*np.pi/k_tail[-1]:.2f} to {2*np.pi/k_tail[0]:.2f} nm")
print(f"  alpha from spectrum tail = {a_fit:.2f}")
print(f"  control nu=0: beta={b_pure:.3f} z={z_pure:.2f} alpha={a_pure:.2f}")

# ---------- sizes of what the example leaves out ----------
k_zone = np.pi/spacing
t_end, w2_end = times[-1], w[-1]**2
beyond = width2_direct(t_end, nu, K, D, k_low=k_zone)/w2_end
below = width2_direct(t_end, nu, K, D, k_high=2*np.pi/200)/w2_end
k_lattice = 2*np.sin(k_tail*spacing/2)/spacing
a_lattice = (-log_slope(k_tail, spectrum(k_lattice, t_end, nu, K, D)) - 2)/2
assert a_lattice - b_fit*z_fit > 0.1                 # verdict survives the lattice
rms_slope = np.sqrt(width2_direct(t_end, nu, K, D, k_high=k_zone, power=2))
pinning = np.exp(-2*np.pi**2*w[0]**2/layer**2)
layer_time = layer/growth_rate


def arrhenius(barrier, T):
    return attempt*np.exp(-barrier*charge/(k_boltzmann*T))


settled = arrhenius(0.6, temperature)*layer_time*(k_tail[-1]*spacing)**2/2
natural_lambda = growth_rate*spacing**2
print("Neglected effects")
print(f"  share of W^2 beyond lattice cutoff {100*beyond:.2f} percent")
print(f"  share of W^2 missed by a 200 nm scan {100*below:.2f} percent")
print(f"  alpha from tail with lattice dispersion along an axis {a_lattice:.2f}")
print(f"  rms slope at window end, for cutoff k = pi/spacing: {rms_slope:.2f}")
print(f"  layer-pinning factor at window start {pinning:.1e}")
print(f"  hops per layer time at 150 K, barrier {hop_barrier} eV: "
      f"{arrhenius(hop_barrier, temperature)*layer_time:.2f}")
print(f"  hop rate after warming to 300 K {arrhenius(hop_barrier, 300.0):.1e} 1/s")
print(f"  settled-atom hop noise / shot noise, barrier 0.6 eV: {settled:.1e}")
print(f"  desorption per layer time, barrier 2 eV: "
      f"{arrhenius(2.0, temperature)*layer_time:.0e}")
print(f"  if nu < 0: mound wavelength {2*np.pi*np.sqrt(2*K/nu):.1f} nm, "
      f"growth time {4*K/nu**2:.0f} s")
print(f"  conserved nonlinearity, natural size {natural_lambda:.1e} nm^3/s")
print(f"  its ratio to the K term, dimensional estimate {natural_lambda*w[-1]/K:.2f}")
print(f"  size that keeps the ratio at 0.1: {0.1*K/w[-1]:.1e} nm^3/s")
print("all assertions hold")
```

Running it gives:

```
Linear classes, exponents measured from mode sums (dimensionless)
  d=1 k^2, white noise       beta=0.250 alpha=0.500 z=2.000
  d=1 |k|^3, white noise     beta=0.333 alpha=1.000 z=3.000
  d=1 k^4, white noise       beta=0.375 alpha=1.500 z=4.000
  d=1 k^4, conserved noise   beta=0.125 alpha=0.500 z=4.001
  d=2 k^4, white noise       beta=0.250 alpha=1.000 z=4.001
  d=1 |k|^1.5, noise k^-0.5  beta=0.333 alpha=0.500 z=1.500
KPZ simulation d=1: beta=0.342 alpha=0.494 z=1.509
KPZ simulation: skewness of heights = 0.26
Linear simulation d=2: gain of W^2 = 0.457, formula 0.453
Linear simulation: skewness of heights = 0.03
Conserved nonlinear d=1: beta=0.333 alpha=1.000 z=3.000
Conserved nonlinear d=2: beta=0.200 alpha=0.667 z=3.333
Example: Ag(001) lattice and rough growth conditions near 150 K, nu and K chosen
  lattice constant 0.41 nm, growth rate 0.05 nm/s
  nu = 4.0e-04 nm^2/s, K = 1.0e-03 nm^4/s
  atom volume 0.0172 nm^3, layer 0.205 nm, D = 4.31e-04 nm^4/s
  crossover time 6250 s, length 1.58 nm
  fit window 625 to 6250 s, film 31 to 312 nm
  W from 0.246 to 0.393 nm
  beta_eff at window start 0.222, end 0.182
  beta_eff = 0.2 at t/t_cross = 0.421
  fitted beta = 0.205, largest misfit of W = 0.78 percent
  half-height wavenumber 0.973 to 0.457 1/nm
  fitted z = 3.06, beta*z = 0.63
  tail wavelengths 1.72 to 4.58 nm
  alpha from spectrum tail = 0.92
  control nu=0: beta=0.250 z=4.00 alpha=1.00
Neglected effects
  share of W^2 beyond lattice cutoff 0.19 percent
  share of W^2 missed by a 200 nm scan 0.27 percent
  alpha from tail with lattice dispersion along an axis 0.84
  rms slope at window end, for cutoff k = pi/spacing: 0.43
  layer-pinning factor at window start 4.9e-13
  hops per layer time at 150 K, barrier 0.4 eV: 1.49
  hop rate after warming to 300 K 1.9e+06 1/s
  settled-atom hop noise / shot noise, barrier 0.6 eV: 1.6e-07
  desorption per layer time, barrier 2 eV: 3e-54
  if nu < 0: mound wavelength 14.0 nm, growth time 25000 s
  conserved nonlinearity, natural size 4.2e-03 nm^3/s
  its ratio to the K term, dimensional estimate 1.65
  size that keeps the ratio at 0.1: 2.5e-04 nm^3/s
all assertions hold
```
